**Remote delta doping: when the mobility grows as the cube of the setback**

For a two-dimensional electron gas at distance d from a sheet of N_i random ions per area, the program tests the law mu = 2 g² e (k_F d)³ / (π ħ N_i). Here g is the spin-times-valley degeneracy, k_F the Fermi wavevector and q_s the screening wavevector; the law needs both k_F d ≫ 1 and q_s d ≫ 1. The program asserts the constant static polarization below 2k_F, the incoherent addition of random ions, and the scattering rate against a golden-rule sum and a discretized Boltzmann collision operator. It also asserts the exponent 3 at large setback, the exponent 1 when screening is weak, and the exponent 5/2 when the electron and ion densities both fall as 1/d. For a strained-Si well with n = N_i = 2.5 × 10¹¹ cm⁻² and d = 30 nm, the cubic law gives 1.16 × 10⁶ cm²/Vs and the full integral 1.18 × 10⁶ cm²/Vs. Finite well thickness and a Hubbard correction to the screening lower this to 0.68 × 10⁶ cm²/Vs. The output also sizes background ions, phonons, thermal smearing and the band offset needed to keep the donors ionized.

## Program and output

```python
"""Mobility of a 2D electron gas limited by a remote sheet of random ions.

Result under test, for kF*d >> 1 AND qs*d >> 1:
    mu = 2 g^2 e (kF d)^3 / (pi hbar N_i)
d: sheet to well-centre distance; N_i: ions per area; n: electron density;
g: spin times valley degeneracy; kF = sqrt(4 pi n/g); qs: screening wavevector.
Internal units: nm, eV, s. Mobilities are in cm2/Vs.
Example: strained-Si well in SiGe, rough typical parameters.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0

# ---------- parameters ----------
g = 4
mass, mass_z, eps_r = 0.19, 0.92, 12.0
n = N_i = 2.5e-3            # nm^-2
d0, width = 30.0, 10.0      # nm
temperature = 0.3           # K
N_bg = 1e-7                 # nm^-3, background ions
offset, donor_depth = 0.18, 0.045            # eV
def_pot, sound, density_si = 9.0, 9.0e3, 2330.0   # eV, m/s, kg/m3

hbar = C.hbar / C.e                               # eV s
h2m0 = C.hbar**2 / C.m_e / C.e * 1e18             # eV nm^2
h2m = h2m0 / mass
coul = C.e / (2 * C.epsilon_0 * eps_r) * 1e9      # e^2/(2 eps), eV nm
dos = g / (2 * np.pi * h2m)                       # 1/(eV nm^2)
qs = coul * dos
kF = np.sqrt(4 * np.pi * n / g)
EF = h2m * kF**2 / 2
kT = C.k * temperature / C.e

# ---------- Hartree density in a hard-wall well, z from the edge near the sheet
M = 150
dz = width / (M + 1)
z = dz * np.arange(1, M + 1)
kin = h2m0 / mass_z / (2 * dz**2)
rho = 2 / width * np.sin(np.pi * z / width)**2
for _ in range(100):
    below = (np.cumsum(rho) - rho / 2) * dz
    slope_U = 2 * coul * n * (1 - below)
    U = (np.cumsum(slope_U) - slope_U / 2) * dz
    levels, waves = eigh_tridiagonal(2 * kin + U, -kin * np.ones(M - 1),
                                     select='i', select_range=(0, 1))
    new = waves[:, 0]**2 / dz
    change = np.max(abs(new - rho))
    rho = 0.5 * rho + 0.5 * new
assert change < 1e-8
distance = abs(z[:, None] - z[None, :])


def potential(q, d, k_f, q_s, thick=False, hubbard=False):
    """Screened potential of one ion, eV nm^2."""
    remote = screen = 1.0
    if thick:
        remote = np.sum(rho * np.exp(-q * (z - width / 2))) * dz
        screen = rho @ np.exp(-q * distance) @ rho * dz**2
    if hubbard:
        screen *= 1 - q / (g * np.sqrt(q * q + k_f**2))
    return coul * np.exp(-q * d) * remote / (q + q_s * screen)


def sheet_rate(d, k_f=kF, q_s=qs, ions=N_i, transport=True, **kw):
    """Scattering rate in 1/s; half = half of the scattering angle."""
    top = np.arcsin(min(1.0, 20 / (k_f * d)))

    def f(half):
        s = np.sin(half)
        weight = 2 * s * s if transport else 1.0
        return weight * potential(2 * k_f * s, d, k_f, q_s, **kw)**2
    value = quad(f, 0, top, epsabs=0, epsrel=1e-10, limit=300)[0]
    return 2 * ions / (np.pi * h2m * hbar) * value


def mobility(rate):
    return C.e / (mass * C.m_e) / rate * 1e4


def cubic_law(d, k_f=kF, ions=N_i):
    return 2 * g**2 * (k_f * d)**3 / (np.pi * C.hbar / C.e * ions * 1e18) * 1e4


def exponent(func, d):
    return np.log(func(1.01 * d) / func(d / 1.01)) / (2 * np.log(1.01))


# ---------- test: plane-wave form of the Coulomb potential ----------
for r in (0.5, 2.0):
    back = quad(lambda q: j0(q * r) * np.exp(-q), 0, 45, limit=300)[0]
    assert abs(back - 1 / np.sqrt(r * r + 1)) < 1e-8


# ---------- test: static polarization / density of states, kF = 1 ----------
def polarization(q):
    if q < 2:
        val = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)) / q, -1, 1,
                   weight='cauchy', wvar=-q / 2, limit=300)[0]
    else:
        val = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)) / q / (x + q / 2),
                   -1, 1, limit=300)[0]
    return 2 / np.pi * val


for q in (0.3, 1.0, 1.7):
    assert abs(polarization(q) - 1) < 1e-4
pol_beyond = polarization(3.0)
assert pol_beyond < 0.5

# ---------- test: random ions add incoherently, correlated ions scatter less
rng = np.random.default_rng(7)
side, trials = 20, 4000
q_box = 2 * np.pi * 3
x_random = rng.random((trials, side**2))
cells = np.repeat(np.arange(side), side)
x_cells = (cells + rng.random((trials, side**2))) / side
S_random, S_cells = [np.mean(abs(np.exp(1j * q_box * x).sum(axis=1))**2)
                     / side**2 for x in (x_random, x_cells)]
assert abs(S_random - 1) < 0.08 and S_cells < 0.2

# ---------- test: golden-rule sum over the k' plane, narrow Gaussian delta
sig = 0.01 * EF
kp = np.linspace(0.96, 1.04, 401) * kF
th = (np.arange(1000) + 0.5) * 2 * np.pi / 1000
K, TH = np.meshgrid(kp, th, indexing='ij')
Q = np.sqrt(K**2 + kF**2 - 2 * K * kF * np.cos(TH))
delta = np.exp(-(h2m * K**2 / 2 - EF)**2 / (2 * sig**2)) / sig / np.sqrt(2 * np.pi)
plane = np.sum(K * potential(Q, d0, kF, qs)**2 * (1 - np.cos(TH)) * delta)
plane *= (kp[1] - kp[0]) * (th[1] - th[0]) / (2 * np.pi)**2
rate0 = sheet_rate(d0)
assert abs(2 * np.pi / hbar * N_i * plane / rate0 - 1) < 3e-3

# ---------- test: Boltzmann equation solved with the full collision matrix
P = 400
ang = 2 * np.pi * np.arange(P) / P
q_ij = 2 * kF * abs(np.sin((ang[:, None] - ang[None, :]) / 2))
W = N_i / (h2m * hbar) * potential(q_ij, d0, kF, qs)**2 / P
response = np.linalg.lstsq((np.diag(W.sum(axis=1)) - W) / rate0,
                           np.cos(ang), rcond=1e-12)[0]
assert abs(2 * np.mean(response * np.cos(ang)) - 1) < 1e-3
assert np.max(abs(response - response.mean() - np.cos(ang))) < 1e-3


# ---------- test: cubic law, its corrections, and where it fails ----------
def full_mu(d):
    return mobility(sheet_rate(d))


far = 2000.0
ratio = cubic_law(far) / full_mu(far)
second = (ratio - 1 + 3 / (qs * far)) * far**2
assert abs(second / (9 / qs**2 + 3 / (8 * kF**2)) - 1) < 0.01
slope_far = exponent(full_mu, far)
assert abs(slope_far - 3) < 0.01


def weak_mu(d):             # kF d = 100 but qs d = 1e-5
    return mobility(sheet_rate(d, k_f=10.0, q_s=1e-6))


slope_weak = exponent(weak_mu, 10.0)
assert abs(slope_weak - 1) < 3e-3
weak_rate = N_i / (2 * np.pi * h2m * hbar * 10.0**3) * coul**2 / (2 * 10.0)
assert abs(weak_mu(10.0) / mobility(weak_rate) - 1) < 3e-3


def tied_mu(d):             # n = N_i proportional to 1/d
    dens = n * d0 / d
    return mobility(sheet_rate(d, k_f=np.sqrt(4 * np.pi * dens / g), ions=dens))


slope_tied = exponent(tied_mu, 3000.0)
assert abs(slope_tied - 2.5) < 0.01

# ---------- test: lifetime ratio and rms potential at large setback ----------
def life_ratio(d):
    return sheet_rate(d, transport=False) / sheet_rate(d)


def rms_potential(d):
    val = quad(lambda q: q * potential(q, d, kF, qs)**2, 0, 40 / d,
               epsabs=0, epsrel=1e-10, limit=300)[0]
    return np.sqrt(N_i * val / (2 * np.pi))


assert abs(life_ratio(3000.) / (2 * kF * 3000.)**2 - 1) < 3e-3
assert abs(rms_potential(3000.) * dos * 3000. / np.sqrt(N_i / (8 * np.pi)) - 1) < 3e-3

# ---------- neglected effects ----------
mu_thick = mobility(sheet_rate(d0, thick=True))
mu_hub = mobility(sheet_rate(d0, hubbard=True))


def dressed_mu(d):
    return mobility(sheet_rate(d, thick=True, hubbard=True))


assert abs(dressed_mu(3000.) / cubic_law(3000.) - 1) < 0.01

E = EF + kT * np.linspace(-20, 20, 161)
tau_E = np.array([1 / sheet_rate(d0, k_f=np.sqrt(2 * e / h2m)) for e in E])
minus_df = 1 / (4 * kT * np.cosh((E - EF) / (2 * kT))**2)
thermal = np.sum(E * tau_E * minus_df) * (E[1] - E[0]) * rate0 / EF


def background_rate(conc):
    def f(half):
        s = np.sin(half)
        q = 2 * kF * s
        return s / kF * (coul / (q + qs))**2
    return 2 * conc / (np.pi * h2m * hbar) * quad(f, 0, np.pi / 2)[0]


rate_bg = background_rate(N_bg)
stack = 2 * N_bg / N_i * quad(lambda h: sheet_rate(h + 1e-9), 0, np.inf,
                             epsabs=0, epsrel=1e-6, limit=200)[0]
assert abs(stack / rate_bg - 1) < 1e-4
d_cross = brentq(lambda d: sheet_rate(d) / rate_bg - 1, 5, 500)

overlap = np.sum(rho**2) * dz
qz = np.arange(-20, 20, 0.05)
form = np.exp(1j * np.outer(qz, z)) @ rho * dz
assert abs(np.sum(abs(form)**2) * 0.05 / (2 * np.pi) / overlap - 1) < 1e-3


def phonon_rate(T):
    return (mass * C.m_e * (def_pot * C.e)**2 * C.k * T * overlap * 1e9
            / (C.hbar**3 * density_si * sound**2))


drop = 2 * coul * N_i * (d0 - width / 2)
budget = drop + levels[0] + EF + donor_depth
assert budget < offset and levels[1] - levels[0] > EF
dV = rms_potential(d0)

# ---------- output ----------
print(f"degeneracy g = {g}; in-plane mass = {mass} m0; normal mass = {mass_z} m0")
print(f"relative permittivity = {eps_r}")
print(f"electron density n = ion density N_i = {n*1e14:.2e} cm^-2")
print(f"setback d = {d0} nm; well width = {width} nm; T = {temperature} K")
print(f"Fermi wavevector kF = {kF:.4f} nm^-1")
print(f"screening wavevector qs = {qs:.3f} nm^-1")
print(f"kF d = {kF*d0:.3f}; qs d = {qs*d0:.2f}")
print(f"Fermi energy = {EF*1e3:.3f} meV; Fermi temperature = {EF*C.e/C.k:.1f} K")
print(f"density of states = {dos:.3f} eV^-1 nm^-2")
print(f"polarization/D at q = 3 kF: {pol_beyond:.4f}")
print(f"structure factor, random ions: {S_random:.3f}; one per cell: {S_cells:.4f}")
print(f"cubic-law mobility = {cubic_law(d0):.3e} cm2/Vs")
print(f"full-integral mobility = {full_mu(d0):.3e} cm2/Vs")
print(f"transport time, full integral = {1e12/rate0:.1f} ps")
print(f"first correction 3/(qs d) = {3/(qs*d0):.4f}")
print(f"second-order correction = {(9/qs**2 + 3/(8*kF**2))/d0**2:.4f}")
for d in (10., 20., 30., 50., 100., 300.):
    print(f"d = {d:.0f} nm: kF d = {kF*d:.2f}, full mu = {full_mu(d):.3e} cm2/Vs, "
          f"full/cubic = {full_mu(d)/cubic_law(d):.4f}")
print(f"local exponent at d = {d0:.0f} nm: {exponent(full_mu, d0):.3f}")
print(f"local exponent at d = {far:.0f} nm: {slope_far:.4f}")
print(f"exponent for kF d = 100, qs d = 1e-5: {slope_weak:.4f}")
print(f"exponent at 3000 nm with n = N_i ~ 1/d: {slope_tied:.4f}")
print(f"transport/quantum lifetime ratio = {life_ratio(d0):.2f}")
print(f"its limit (2 kF d)^2 = {(2*kF*d0)**2:.2f}")
print(f"rms potential = {dV*1e3:.3f} meV; over Fermi energy = {dV/EF:.3f}")
print(f"phase per setback length = {dV/EF*kF*d0/2:.3f} rad")
print(f"mean electron position from near well edge = {np.sum(rho*z)*dz:.2f} nm")
print(f"mobility with well thickness only = {mu_thick:.3e} cm2/Vs")
print(f"mobility with Hubbard factor only = {mu_hub:.3e} cm2/Vs")
print(f"mobility with both = {dressed_mu(d0):.3e} cm2/Vs")
print(f"local exponent with both = {exponent(dressed_mu, d0):.3f}")
print(f"thermal factor on mobility at {temperature} K = {thermal:.5f}")
print(f"background ions = {N_bg*1e21:.1e} cm^-3: mobility {mobility(rate_bg):.3e} cm2/Vs")
print(f"setback where background equals sheet = {d_cross:.1f} nm")
print(f"background matching sheet at {d0:.0f} nm = {N_bg*rate0/rate_bg*1e21:.2e} cm^-3")
print(f"phonon inputs: {def_pot} eV, {sound:.0f} m/s, {density_si:.0f} kg/m3")
print(f"phonon-only mobility, lower bound at {temperature} K = "
      f"{mobility(phonon_rate(temperature)):.3e} cm2/Vs")
print(f"same formula at 300 K, lowest subband only (not a bound) = {mobility(phonon_rate(300.)):.3e} cm2/Vs")
print(f"spacer field = {2*coul*N_i*10:.4f} MV/cm; spacer drop = {drop*1e3:.1f} meV")
print(f"lowest level above near well edge = {levels[0]*1e3:.1f} meV")
print(f"subband gap = {(levels[1]-levels[0])*1e3:.1f} meV")
print(f"donor depth = {donor_depth*1e3:.0f} meV; band offset = {offset*1e3:.0f} meV")
print(f"offset needed to keep donors ionized = {budget*1e3:.1f} meV")
print("verified")
```

Running it gives:

```
degeneracy g = 4; in-plane mass = 0.19 m0; normal mass = 0.92 m0
relative permittivity = 12.0
electron density n = ion density N_i = 2.50e+11 cm^-2
setback d = 30.0 nm; well width = 10.0 nm; T = 0.3 K
Fermi wavevector kF = 0.0886 nm^-1
screening wavevector qs = 1.197 nm^-1
kF d = 2.659; qs d = 35.90
Fermi energy = 1.575 meV; Fermi temperature = 18.3 K
density of states = 1.587 eV^-1 nm^-2
polarization/D at q = 3 kF: 0.2546
structure factor, random ions: 0.993; one per cell: 0.0702
cubic-law mobility = 1.163e+06 cm2/Vs
full-integral mobility = 1.183e+06 cm2/Vs
transport time, full integral = 127.8 ps
first correction 3/(qs d) = 0.0836
second-order correction = 0.0600
d = 10 nm: kF d = 0.89, full mu = 4.702e+04 cm2/Vs, full/cubic = 1.0912
d = 20 nm: kF d = 1.77, full mu = 3.347e+05 cm2/Vs, full/cubic = 0.9709
d = 30 nm: kF d = 2.66, full mu = 1.183e+06 cm2/Vs, full/cubic = 1.0168
d = 50 nm: kF d = 4.43, full mu = 5.545e+06 cm2/Vs, full/cubic = 1.0295
d = 100 nm: kF d = 8.86, full mu = 4.396e+07 cm2/Vs, full/cubic = 1.0202
d = 300 nm: kF d = 26.59, full mu = 1.172e+09 cm2/Vs, full/cubic = 1.0078
local exponent at d = 30 nm: 3.074
local exponent at d = 2000 nm: 2.9988
exponent for kF d = 100, qs d = 1e-5: 1.0004
exponent at 3000 nm with n = N_i ~ 1/d: 2.4997
transport/quantum lifetime ratio = 28.24
its limit (2 kF d)^2 = 28.27
rms potential = 0.204 meV; over Fermi energy = 0.129
phase per setback length = 0.172 rad
mean electron position from near well edge = 4.18 nm
mobility with well thickness only = 8.770e+05 cm2/Vs
mobility with Hubbard factor only = 9.329e+05 cm2/Vs
mobility with both = 6.824e+05 cm2/Vs
local exponent with both = 3.586
thermal factor on mobility at 0.3 K = 1.00176
background ions = 1.0e+14 cm^-3: mobility 1.065e+07 cm2/Vs
setback where background equals sheet = 62.2 nm
background matching sheet at 30 nm = 9.01e+14 cm^-3
phonon inputs: 9.0 eV, 9000 m/s, 2330 kg/m3
phonon-only mobility, lower bound at 0.3 K = 8.910e+06 cm2/Vs
same formula at 300 K, lowest subband only (not a bound) = 8.910e+03 cm2/Vs
spacer field = 0.0377 MV/cm; spacer drop = 94.2 meV
lowest level above near well edge = 16.6 meV
subband gap = 11.9 meV
donor depth = 45 meV; band offset = 180 meV
offset needed to keep donors ionized = 157.4 meV
verified
```
